**Terrace-width variance of a mobile step array: numerical tests**

The program tests the law Var(s) = Cin(2π)/(π²√Ã) for large Ã = AB/(kT)², where s is the terrace width divided by its mean, A the strength of the inverse-square step repulsion and B the step stiffness. It asserts that the closed form of the lattice sum agrees with explicit summation, and that a Hessian built from differentiated forces reproduces the coefficient 0.2470 and those of three simpler models. A discretised classical array of six steps, inverted without the quantum mapping, agrees with the mode formula to about 0.1%. The product ground state is asserted to have constant local energy, and its sampler is compared with direct quadrature for four steps. Sampling rings of 48 steps gives Var(s)√Ã = 0.194, 0.225 and 0.246 at Ã = 11.4, 100 and 10⁴, approaching the harmonic limit from below. For rough values typical of vicinal Cu(100) at 300 K, the harmonic variance is 0.073 and the sampled one 0.057, so the harmonic law is 27% too high there. The program also asserts that atomic discreteness changes the variance of a single step by less than 4%; the output shows about −1%.

## Numerical verification

```python
# Result under test: for mobile steps on a vicinal surface, all pairs repelling
# as A/x^2 per length, the variance of the scaled terrace width s = width/mean is
#     Var(s) = Cin(2 pi) / (pi^2 sqrt(At)),   At = A*B/(kT)^2 -> infinity.
# B: step stiffness, A: repulsion strength, l: mean terrace width,
# q: phase per step of a vibration of the array, Cin(z) = int_0^z (1-cos t)/t dt,
# b = 1 + sqrt(1 + 4 At): exponent of the squared ground state on a ring.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import sici, zeta, gammaln

rng = np.random.default_rng(12345)
pi = np.pi
cin = np.euler_gamma + np.log(2 * pi) - sici(2 * pi)[1]
coef = cin / pi**2
coef_nearest = 2 / (pi * np.sqrt(6))
coef_two_fixed = 1 / (2 * np.sqrt(12))
coef_all_fixed = 1 / (2 * np.sqrt(12 * zeta(4)))

# ---- Cin from its definition, and the lattice sum from explicit terms
cin_quad = quad(lambda t: (1 - np.cos(t)) / t, 0, 2 * pi)[0]
assert abs(cin_quad - cin) < 1e-9
r = np.arange(1, 5001)
sum_error = 0.0
for q in (0.2, 1.0, 2.5, pi, 5.0):
    explicit = np.sum((1 - np.cos(q * r)) / r**4.0)
    sum_error = max(sum_error, abs(explicit - q**2 * (2 * pi - q)**2 / 48))
assert sum_error < 1e-10


# ---- Hessian of a ring of steps (A = l = 1) from differentiated forces
def gradient(x, nearest_only):
    n = len(x)
    d = x[:, None] - x[None, :]
    np.fill_diagonal(d, n / 2)
    if nearest_only:
        d = d - n * np.round(d / n)
        i = np.arange(n)
        hop = (i[:, None] - i[None, :]) % n
        near = (hop == 1) | (hop == n - 1)
        g = np.zeros((n, n))
        g[near] = -2 / d[near]**3
    else:
        # periodic images of 1/x^2 add up to (pi/n)^2 / sin^2(pi x/n)
        g = -2 * (pi / n)**3 * np.cos(pi * d / n) / np.sin(pi * d / n)**3
        np.fill_diagonal(g, 0.0)
    return g.sum(axis=1)


def hessian(n, nearest_only=False):
    x0 = np.arange(n, dtype=float)
    h = 1e-4
    out = np.zeros((n, n))
    for j in range(n):
        e = np.zeros(n)
        e[j] = h
        out[:, j] = (gradient(x0 + e, nearest_only)
                     - gradient(x0 - e, nearest_only)) / (2 * h)
    return (out + out.T) / 2


def zero_point(hess):
    # covariance (1/2) K^(-1/2) for kT = B = 1, uniform translation removed
    w, v = np.linalg.eigh(hess)
    cov = (v[:, 1:] * (0.5 / np.sqrt(w[1:]))) @ v[:, 1:].T
    return cov[0, 0] + cov[1, 1] - 2 * cov[0, 1], cov[0, 0]


hess60 = hessian(60)
gap60, disp60 = zero_point(hess60)
gap120, disp120 = zero_point(hessian(120))
gap_nn = zero_point(hessian(120, True))[0]
assert abs(gap120 / coef - 1) < 1e-3          # finite ring, error ~ 1/N^2
assert abs(gap_nn / coef_nearest - 1) < 1e-3
log_growth = disp120 - disp60
assert abs(log_growth / (np.log(2) / (2 * pi**2)) - 1) < 0.02
assert abs(0.5 / np.sqrt(hess60[0, 0]) / coef_all_fixed - 1) < 1e-3
nn_diag = hessian(60, True)[0, 0]
assert abs(0.5 / np.sqrt(nn_diag) / coef_two_fixed - 1) < 1e-3

# ---- Classical Boltzmann average of 6 discretised steps, no quantum mapping
n_ring, n_slice, dy = 6, 250, 0.02
lap = 2 * np.eye(n_slice) - np.roll(np.eye(n_slice), 1, 0) \
    - np.roll(np.eye(n_slice), -1, 0)
k_ring = hessian(n_ring) + np.ones((n_ring, n_ring))  # pins only translation
energy = np.kron(np.eye(n_ring), lap / dy) + np.kron(k_ring, dy * np.eye(n_slice))
cov = np.linalg.inv(energy)
m = n_slice
classical6 = cov[0, 0] + cov[m, m] - 2 * cov[0, m]
qk = 2 * pi * np.arange(1, n_ring) / n_ring
formula6 = np.sum(2 * (1 - np.cos(qk)) / (qk * (2 * pi - qk))) / n_ring
assert abs(classical6 / formula6 - 1) < 4e-3   # slice error ~ K dy^2 / 8

# ---- Worked example: rough values for steps on vicinal Cu(100)
kB = constants.k / constants.e
T, kink, a, A, l = 300.0, 0.13, 0.255, 0.001, 3.0   # K, eV, nm, eV nm, nm


def stiffness(temp):
    return 2 * kB * temp / a * np.sinh(kink / (2 * kB * temp))**2


kT = kB * T
B = stiffness(T)
jumps = np.arange(-60, 61)
weights = np.exp(-kink * abs(jumps) / kT)
B_sum = kT / a / (np.sum(jumps**2 * weights) / np.sum(weights))
assert abs(B_sum / B - 1) < 1e-9
At = A * B / kT**2
b_ex = 1 + np.sqrt(1 + 4 * At)
var_h = coef / np.sqrt(At)
T_warm = 350.0
At_warm = A * stiffness(T_warm) / (kB * T_warm)**2

# ---- Product ground state on a ring: local energy must not vary
lam, n4 = b_ex / 2, 4


def psi(x):
    p = 1.0
    for i in range(n4):
        for j in range(i):
            p *= abs(np.sin(pi * (x[i] - x[j]) / n4))**lam
    return p


energy_formula = (pi / n4)**2 * lam**2 * n4 * (n4**2 - 1) / 3
energy_error = 0.0
for _ in range(5):
    x = np.arange(n4) + rng.uniform(-0.25, 0.25, n4)
    h, local = 1e-3, 0.0
    for i in range(n4):
        e = np.zeros(n4)
        e[i] = h
        second = (-psi(x + 2 * e) + 16 * psi(x + e) - 30 * psi(x)
                  + 16 * psi(x - e) - psi(x - 2 * e)) / (12 * h**2)
        local -= second / psi(x)
        for j in range(i):
            local += 2 * At * (pi / n4)**2 / np.sin(pi * (x[i] - x[j]) / n4)**2
    energy_error = max(energy_error, abs(local / energy_formula - 1))
assert energy_error < 1e-5


# ---- Sampling the squared ground state (circular ensemble of exponent b)
def sample_variance(b, n, count):
    # eigenvalues of random five-diagonal unitary matrices; n must be even
    left = np.zeros((count, n, n), complex)
    right = np.zeros((count, n, n), complex)
    right[:, 0, 0] = 1
    for k in range(n - 1):
        size2 = rng.beta(1.0, b * (n - k - 1) / 2, count)
        alpha = np.sqrt(size2) * np.exp(2j * pi * rng.random(count))
        rho = np.sqrt(1 - size2)
        target = left if k % 2 == 0 else right
        target[:, k, k] = alpha.conj()
        target[:, k, k + 1] = rho
        target[:, k + 1, k] = rho
        target[:, k + 1, k + 1] = -alpha
    right[:, n - 1, n - 1] = np.exp(2j * pi * rng.random(count))
    angle = np.sort(np.angle(np.linalg.eigvals(left @ right)), axis=1)
    gaps = np.diff(angle, axis=1, append=angle[:, :1] + 2 * pi) * n / (2 * pi)
    per_ring = np.mean((gaps - 1)**2, axis=1)
    return per_ring.mean(), per_ring.std() / np.sqrt(count)


# sampler against direct quadrature over the gaps of four steps
g = 2 * pi * np.arange(1, 80) / 80
g1, g2, g3 = np.meshgrid(g, g, g, indexing="ij")
inside = g1 + g2 + g3 < 2 * pi - 1e-9
g1, g2, g3 = g1[inside], g2[inside], g3[inside]
product = np.ones_like(g1)
for arc in (g1, g2, g3, g1 + g2, g2 + g3, g1 + g2 + g3):
    product *= np.sin(arc / 2)
weight = product**b_ex
var4_quad = np.sum(weight * (g1 * 4 / (2 * pi) - 1)**2) / np.sum(weight)
var4, err4 = sample_variance(b_ex, 4, 20000)
assert abs(var4 - var4_quad) < 4.5 * err4

strengths = [At, 100.0, 10000.0]
scaled, errors = [], []
for strength in strengths:
    v, e = sample_variance(1 + np.sqrt(1 + 4 * strength), 48, 1000)
    scaled.append(v * np.sqrt(strength))
    errors.append(e * np.sqrt(strength))
assert scaled[0] < scaled[1] < scaled[2]
# allowance: sampling error plus the expected correction of order At^(-1/2)
assert abs(scaled[2] - coef) < 4 * errors[2] + coef / np.sqrt(strengths[2])
var_full = scaled[0] / np.sqrt(At)
err_full = errors[0] / np.sqrt(At)
At_inferred = (coef / var_full)**2
var_shift = 2 * coef / b_ex

# one-parameter generalised Wigner surmise s^b exp(-c s^2)
c = np.exp(2 * (gammaln((b_ex + 2) / 2) - gammaln((b_ex + 1) / 2)))
var_surmise = (b_ex + 1) / (2 * c) - 1
assert abs(var_surmise / var_full - 1) < 0.05

# ---- Atomic discreteness: lattice transfer matrix, step in a fixed array
curvature = 12 * zeta(4) * A / l**4
site = np.arange(-40, 41)
well = np.exp(-a * curvature * (site * a)**2 / (4 * kT))
transfer = well[:, None] * np.exp(
    -kink * abs(site[:, None] - site[None, :]) / kT) * well[None, :]
ground = np.linalg.eigh(transfer)[1][:, -1]
var_lattice = np.sum(ground**2 * (site * a)**2)
var_cont = kT / (2 * np.sqrt(B * curvature))
assert abs(var_lattice / var_cont - 1) < 0.04
corr_length = 2 * l**2 * np.sqrt(B / A) / pi**2
kink_distance = a / (1 - 1 / np.sum(weights))

print(f"Cin(2 pi) = {cin:.6f}")
print(f"coefficient, mobile steps, all neighbours = {coef:.6f}")
print(f"coefficient, mobile steps, nearest only = {coef_nearest:.6f}")
print(f"coefficient, two fixed neighbours = {coef_two_fixed:.6f}")
print(f"coefficient, fixed full array = {coef_all_fixed:.6f}")
print(f"largest error of lattice-sum formula = {sum_error:.1e}")
print(f"coefficient from Hessian, 120 steps = {gap120:.6f}")
print(f"nearest only from Hessian, 120 steps = {gap_nn:.6f}")
print(f"displacement variance gain, 60 to 120 steps = {log_growth:.5f}")
print(f"ln 2/(2 pi^2) = {np.log(2) / (2 * pi**2):.5f}")
print(f"6 steps, At = 1: classical inversion = {classical6:.5f}")
print(f"6 steps, At = 1: mode formula = {formula6:.5f}")
print(f"largest relative local-energy error = {energy_error:.1e}")
print(f"4 steps: variance by quadrature = {var4_quad:.5f}")
print(f"4 steps: variance by sampling = {var4:.5f} +- {err4:.5f}")
print("Sampled Var(s)*sqrt(At), 48 steps, 1000 rings:")
for strength, v, e in zip(strengths, scaled, errors):
    print(f"  At = {strength:.2f}: {v:.4f} +- {e:.4f}")
print("Example, rough values for vicinal Cu(100):")
print(f"temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"kink energy = {kink:.2f} eV, atomic spacing = {a:.3f} nm")
print(f"A = {A:.4f} eV nm, mean terrace width = {l:.1f} nm")
print(f"stiffness = {B:.3f} eV/nm")
print(f"dimensionless strength At = {At:.3f}")
print(f"exponent b = {b_ex:.3f}, 2 sqrt(At) = {2 * np.sqrt(At):.3f}")
print(f"harmonic Var(s) = {var_h:.5f}")
print(f"harmonic terrace standard deviation = {l * np.sqrt(var_h):.3f} nm")
print(f"sampled full Var(s) = {var_full:.5f} +- {err_full:.5f}")
print(f"sampled standard deviation = {l * np.sqrt(var_full):.3f} nm")
print(f"harmonic excess over sampled Var = {100 * (var_h / var_full - 1):.1f} %")
print(f"Var with 2 sqrt(At) replaced by b = {var_shift:.5f}")
print(f"Var from generalised Wigner surmise = {var_surmise:.5f}")
print(f"At inferred by harmonic inversion = {At_inferred:.2f}")
print(f"lattice effect on Var, one step = {100 * (var_lattice / var_cont - 1):.2f} %")
print(f"correlation length along step, q = pi: {corr_length:.1f} nm")
print(f"mean distance between kinks = {kink_distance:.1f} nm")
print(f"At at {T_warm:.0f} K = {At_warm:.3f}")
print(f"harmonic Var(s) at {T_warm:.0f} K = {coef / np.sqrt(At_warm):.5f}")
print("checks complete")
```

Printed output:

```
Cin(2 pi) = 2.437653
coefficient, mobile steps, all neighbours = 0.246986
coefficient, mobile steps, nearest only = 0.259899
coefficient, two fixed neighbours = 0.144338
coefficient, fixed full array = 0.138740
largest error of lattice-sum formula = 2.7e-12
coefficient from Hessian, 120 steps = 0.246974
nearest only from Hessian, 120 steps = 0.259884
displacement variance gain, 60 to 120 steps = 0.03533
ln 2/(2 pi^2) = 0.03512
6 steps, At = 1: classical inversion = 0.24211
6 steps, At = 1: mode formula = 0.24233
largest relative local-energy error = 3.7e-11
4 steps: variance by quadrature = 0.05474
4 steps: variance by sampling = 0.05489 +- 0.00031
Sampled Var(s)*sqrt(At), 48 steps, 1000 rings:
  At = 11.43: 0.1943 +- 0.0014
  At = 100.00: 0.2254 +- 0.0016
  At = 10000.00: 0.2463 +- 0.0018
Example, rough values for vicinal Cu(100):
temperature = 300 K, kT = 0.02585 eV
kink energy = 0.13 eV, atomic spacing = 0.255 nm
A = 0.0010 eV nm, mean terrace width = 3.0 nm
stiffness = 7.641 eV/nm
dimensionless strength At = 11.432
exponent b = 7.836, 2 sqrt(At) = 6.762
harmonic Var(s) = 0.07305
harmonic terrace standard deviation = 0.811 nm
sampled full Var(s) = 0.05746 +- 0.00041
sampled standard deviation = 0.719 nm
harmonic excess over sampled Var = 27.1 %
Var with 2 sqrt(At) replaced by b = 0.06304
Var from generalised Wigner surmise = 0.05809
At inferred by harmonic inversion = 18.48
lattice effect on Var, one step = -1.15 %
correlation length along step, q = pi: 159.4 nm
mean distance between kinks = 19.6 nm
At at 350 K = 4.712
harmonic Var(s) at 350 K = 0.11379
checks complete
```
